**Numerical test of the image energy and the barrier lowering**

For an electron at distance $x$ from a plane metal surface, in a medium of permittivity $\varepsilon$ and a uniform field $F$ pushing it outward, the barrier top lies at $x_m=\sqrt{q/(16\pi\varepsilon F)}$ and the lowering is $\Delta\phi=2qFx_m$. The program integrates over the induced surface charge and asserts its total, the cancellation of the potential at four points inside the metal, and the inverse-square force. The largest potential at those points prints as zero, which means agreement within floating-point resolution. The image energy is asserted by three roads: work, charge energies and field energy; each gives $-0.25$ in reduced units, half the pair value $-0.5$. For four combinations of field and permittivity, the barrier top found from numerical force balance and work is asserted to match the closed formulas. Further assertions cover the factor $\sqrt2$ caused by omitting the half, the correction for a depletion layer, and the classical thermal emission factor. For relative permittivity 12 and $F=10^7$ V/m the output shows $x_m=1.73$ nm and a lowering of 34.6 meV.

## Check in Python

```python
# Result under test: an electron at distance x from a plane metal surface, in a
# medium of relative permittivity eps_r and a uniform field F that pushes it
# away from the metal, has the potential energy
#     U(x) = -k/(4 eps_r x) - F x,   k = q/(4 pi eps_0),
# with its maximum at x_m = sqrt(k/(4 eps_r F)) and a barrier lowering
# 2 F x_m = sqrt(k F/eps_r).
# Units: energy eV, length nm, field V/nm, k in V nm.
# Reduced quantities below use q = 1 and 4 pi eps = 1; the induced charge is
# taken positive and the electron has charge -1.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipkm1

k = const.e / (4 * np.pi * const.epsilon_0) * 1e9


def surface_charge(r, d):
    """Induced charge density at radius r for an electron at distance d."""
    return d / (2 * np.pi * (r * r + d * d) ** 1.5)


def surface_integral(f, d, split=None):
    """Integral of f(r) over the whole metal surface, using r = d tan(a)."""
    def g(a):
        r = d * np.tan(a)
        return f(r) * 2 * np.pi * r * d / np.cos(a) ** 2
    if split is None:
        return quad(g, 0, np.pi / 2, epsabs=1e-11, epsrel=1e-10)[0]
    a0 = np.arctan(split / d)
    return (quad(g, 0, a0, epsabs=1e-10, epsrel=1e-9)[0]
            + quad(g, a0, np.pi / 2, epsabs=1e-10, epsrel=1e-9)[0])


def induced_potential(rho, z, d):
    """Potential of the surface charge at radius rho and height z (rings)."""
    def f(r):
        far2 = (rho + r) ** 2 + z * z
        p = max(((rho - r) ** 2 + z * z) / far2, 1e-300)
        return surface_charge(r, d) * 2 / np.pi * ellipkm1(p) / np.sqrt(far2)
    return surface_integral(f, d, split=rho)


def attraction(d):
    """Coulomb attraction of the electron to all induced surface charge."""
    return surface_integral(
        lambda r: surface_charge(r, d) * d / (r * r + d * d) ** 1.5, d)


# The surface charge totals +1 and screens the electron inside the metal.
total_charge = surface_integral(lambda r: surface_charge(r, 1.0), 1.0)
assert abs(total_charge - 1) < 1e-8
residuals = []
for rho, depth in [(0.3, 0.2), (1.0, 0.5), (2.5, 1.0), (0.7, 3.0)]:
    electron_potential = -1 / np.hypot(rho, 1 + depth)
    residuals.append(abs(induced_potential(rho, -depth, 1.0)
                         + electron_potential))
assert max(residuals) < 1e-7

# Force law, from direct summation over the surface charge.
for d in (0.5, 1.0, 3.0):
    assert abs(attraction(d) * 4 * d * d - 1) < 1e-7

# Image energy at d = 1 by three roads; the expected value is -1/4.
energy_work = -quad(attraction, 1.0, np.inf, epsabs=1e-9)[0]
energy_cross = -surface_integral(
    lambda r: surface_charge(r, 1.0) / np.sqrt(1 + r * r), 1.0)
energy_assembly = 0.5 * surface_integral(
    lambda r: surface_charge(r, 1.0) * induced_potential(r, 0.0, 1.0), 1.0)
energy_charges = energy_cross + energy_assembly


def field_overlap(mu, r):
    """Electron field times image field; spherical coordinates at electron."""
    return (r + 2 * mu) / (r * r + 4 * r * mu + 4) ** 1.5


inner = dblquad(field_overlap, 0, 1, -1, 1)[0]
outer = dblquad(field_overlap, 1, np.inf, lambda r: -1 / r, 1)[0]
energy_field = -2 * np.pi * (inner + outer) / (4 * np.pi)
assert abs(energy_work + 0.25) < 1e-6
assert abs(energy_cross + 0.5) < 1e-7
assert abs(energy_assembly - 0.25) < 1e-5
assert abs(energy_charges + 0.25) < 1e-5
assert abs(energy_field + 0.25) < 1e-6


def peak_position(eps_r, F):
    return np.sqrt(k / (4 * eps_r * F))


def lowering(eps_r, F):
    return np.sqrt(k * F / eps_r)


# Barrier top from numerical force balance and numerical work.
for eps, F in [(1.0, 0.01), (12.0, 0.001), (12.0, 0.01), (4.0, 0.1)]:
    x_top = brentq(lambda x: k / eps * attraction(x) - F, 0.05, 200.0,
                   xtol=1e-10)
    work = k / eps * quad(attraction, x_top, np.inf, epsabs=1e-9)[0]
    assert abs(x_top / peak_position(eps, F) - 1) < 1e-6
    assert abs((work + F * x_top) / lowering(eps, F) - 1) < 1e-5
    assert abs(work / (F * x_top) - 1) < 1e-5

# Worked example with round model parameters.
eps_r, field, barrier, temperature = 12.0, 0.01, 0.80, 300.0
width = 100.0
kT = const.k * temperature / const.e
x_m = peak_position(eps_r, field)
drop = lowering(eps_r, field)


def image_term(x):
    return -k / (4 * eps_r * x)


def find_top(energy):
    res = minimize_scalar(lambda x: -energy(x), bounds=(0.1, 20.0),
                          method="bounded", options={"xatol": 1e-9})
    return res.x, -res.fun


# Leaving out the half makes position and lowering too large by sqrt(2).
x_wrong, top_wrong = find_top(lambda x: 2 * image_term(x) - field * x)
assert abs(x_wrong / x_m - np.sqrt(2)) < 1e-5
assert abs(-top_wrong / drop - np.sqrt(2)) < 1e-8

# Field falling linearly to zero across a depletion layer.
x_dep, top_dep = find_top(
    lambda x: image_term(x) - field * (x - x * x / (2 * width)))
reduction = drop + top_dep
estimate = field * x_m ** 2 / (2 * width)
# The next term of the expansion is smaller by about x_m/(2 width), near 1 %.
assert abs(reduction / estimate - 1) < 0.02
donors = (eps_r * const.epsilon_0 * field * 1e9
          / (const.e * width * 1e-9) * 1e-6)


# Classical thermal flux over the barrier, summed over energies above its top.
def flux(top):
    return quad(lambda E: np.exp(-E / kT), top, top + 40 * kT,
                epsabs=0, epsrel=1e-10)[0]


gain = flux(barrier - drop) / flux(barrier)
assert abs(gain / np.exp(drop / kT) - 1) < 1e-7

print("Reduced units: q = 1, 4 pi eps = 1, distance 1")
print(f"total induced charge: {total_charge:.6f}")
print(f"largest potential found inside metal: {max(residuals):.1e}")
print(f"attraction from surface charge: {attraction(1.0):.6f}")
print(f"image energy from work: {energy_work:.6f}")
print(f"electron in potential of surface charge: {energy_cross:.6f}")
print(f"assembly energy of surface charge: {energy_assembly:.6f}")
print(f"sum of these two: {energy_charges:.6f}")
print(f"image energy from field energy: {energy_field:.6f}")
print("Worked example")
print(f"q/(4 pi eps_0): {k:.5f} V nm")
print(f"relative permittivity: {eps_r:.0f}")
print(f"field: {field:.3f} V/nm = {field * 1e9:.1e} V/m")
print(f"barrier without image force: {barrier:.2f} eV")
print(f"temperature: {temperature:.0f} K, kT: {kT:.5f} eV")
print(f"position of maximum x_m: {x_m:.4f} nm")
print(f"image term at x_m: {image_term(x_m):.5f} eV")
print(f"field term at x_m: {-field * x_m:.5f} eV")
print(f"barrier lowering: {drop:.5f} eV = {drop * 1e3:.2f} meV")
print(f"remaining barrier: {barrier - drop:.4f} eV")
print(f"thermal emission factor: {gain:.3f}")
print(f"without the half, position: {x_wrong:.4f} nm")
print(f"without the half, lowering: {-top_wrong:.5f} eV")
print("Energy relative to barrier without image force")
for x in (0.5, 1.0, x_m, 3.0, 6.0):
    print(f"x = {x:.4f} nm: U = {image_term(x) - field * x:.5f} eV")
print("Other fields, same permittivity")
for F in (0.001, 0.1):
    print(f"F = {F:.3f} V/nm: x_m = {peak_position(eps_r, F):.4f} nm, "
          f"lowering = {lowering(eps_r, F):.5f} eV")
print(f"vacuum, F = {field:.3f} V/nm: x_m = {peak_position(1.0, field):.4f} nm, "
      f"lowering = {lowering(1.0, field):.5f} eV")
print("Depletion layer with the same field at the metal")
print(f"width: {width:.0f} nm, donor density: {donors:.3e} cm^-3")
print(f"position of maximum: {x_dep:.4f} nm")
print(f"barrier lowering: {-top_dep:.5f} eV")
print(f"reduction of lowering, numerical: {reduction * 1e3:.4f} meV")
print(f"reduction of lowering, estimate: {estimate * 1e3:.4f} meV")
print("OK")
```

Output:

```
Reduced units: q = 1, 4 pi eps = 1, distance 1
total induced charge: 1.000000
largest potential found inside metal: 0.0e+00
attraction from surface charge: 0.250000
image energy from work: -0.250000
electron in potential of surface charge: -0.500000
assembly energy of surface charge: 0.250000
sum of these two: -0.250000
image energy from field energy: -0.250000
Worked example
q/(4 pi eps_0): 1.43996 V nm
relative permittivity: 12
field: 0.010 V/nm = 1.0e+07 V/m
barrier without image force: 0.80 eV
temperature: 300 K, kT: 0.02585 eV
position of maximum x_m: 1.7320 nm
image term at x_m: -0.01732 eV
field term at x_m: -0.01732 eV
barrier lowering: 0.03464 eV = 34.64 meV
remaining barrier: 0.7654 eV
thermal emission factor: 3.819
without the half, position: 2.4495 nm
without the half, lowering: 0.04899 eV
Energy relative to barrier without image force
x = 0.5000 nm: U = -0.06500 eV
x = 1.0000 nm: U = -0.04000 eV
x = 1.7320 nm: U = -0.03464 eV
x = 3.0000 nm: U = -0.04000 eV
x = 6.0000 nm: U = -0.06500 eV
Other fields, same permittivity
F = 0.001 V/nm: x_m = 5.4772 nm, lowering = 0.01095 eV
F = 0.100 V/nm: x_m = 0.5477 nm, lowering = 0.10954 eV
vacuum, F = 0.010 V/nm: x_m = 5.9999 nm, lowering = 0.12000 eV
Depletion layer with the same field at the metal
width: 100 nm, donor density: 6.632e+16 cm^-3
position of maximum: 1.7474 nm
barrier lowering: 0.03449 eV
reduction of lowering, numerical: 0.1513 meV
reduction of lowering, estimate: 0.1500 meV
OK
```
